# Why a vacancy does not cost four bond energies: a numerical check

```python
# RESULT UNDER TEST: a vacancy formation energy is not four bond energies.
#   E_f = E(N-1 atoms, relaxed) - (N-1)*mu,  mu = bulk energy per atom.
# The removed atom regains the cohesive energy E_coh = 2*E_b in the reservoir,
# and the atoms around the hole relax; a partly filled t2 triplet drives
# a Jahn-Teller distortion. E_b is the cohesive energy per bond.
# Only the four neighbours move here, in tetragonal patterns, so the computed
# E_f is an upper bound for the model vacancy in its cell. Freeing all atoms
# of the 64-atom cell's vacancy lowers E_f further, to about 0.42 Ry.
# Model: orthogonal sp3 tight binding plus pair repulsion, round parameters.
# Internally lengths are in units of the bond length; energies are in Ry.
import numpy as np
from scipy.constants import physical_constants
from scipy.optimize import minimize, minimize_scalar

RY_EV = physical_constants["Rydberg constant times hc in eV"][0]
BOND = 4.4                         # bond length, bohr
E_S, E_P = -0.45, 0.0              # orbital energies
V_SS, V_SP, V_PP, V_PI = -0.15, 0.14, 0.22, -0.06
N_HOP, N_REP, R_CUT = 2.0, 4.5, 1.6
A = 4 / np.sqrt(3)                 # cubic lattice constant / bond length
ONSITE = np.array([E_S, E_P, E_P, E_P])
E_ATOM = 2 * E_S + 2 * E_P


def decay(x, n):
    """Distance factor, equal to one at the bulk bond length."""
    return x**(-n) * np.exp(n * (R_CUT**-6 - (x / R_CUT)**6))


def hop_blocks(d, r):
    """4x4 hopping blocks for displacement vectors d of lengths r."""
    u = d / r[..., None]
    b = np.zeros(r.shape + (4, 4))
    b[..., 0, 0] = V_SS
    b[..., 0, 1:] = V_SP * u
    b[..., 1:, 0] = -V_SP * u
    b[..., 1:, 1:] = ((V_PP - V_PI) * u[..., :, None] * u[..., None, :]
                      + V_PI * np.eye(3))
    return b * decay(r, N_HOP)[..., None, None]


def bloch(n, stretch=1.0):
    """Band energy and unit-strength repulsion per atom, infinite crystal,
    at the wave vectors that an n x n x n cubic supercell samples."""
    g = np.array(np.meshgrid(*[np.arange(-4, 5)] * 3)).reshape(3, -1).T
    lattice = g[g.sum(axis=1) % 2 == 0] * A / 2
    m = np.array(np.meshgrid(*[np.arange(2 * n)] * 3)).reshape(3, -1).T
    k = 2 * np.pi / (n * A) * m
    tau = np.array([[0, 0, 0], [A / 4] * 3])
    h = np.zeros((len(k), 8, 8), complex)
    repulsion = 0.0
    for i in range(2):
        for j in range(2):
            d = lattice + tau[j] - tau[i]
            r = np.linalg.norm(d, axis=1)
            keep = (r > 1e-6) & (r < 3)
            d, r = d[keep], r[keep]
            block = hop_blocks(stretch * d, stretch * r)
            h[:, 4*i:4*i+4, 4*j:4*j+4] = np.einsum(
                "km,mab->kab", np.exp(1j * k @ d.T), block)
            repulsion += decay(stretch * r, N_REP).sum() / 4
        h[:, 4*i:4*i+4, 4*i:4*i+4] += np.diag(ONSITE)
    levels = np.linalg.eigvalsh(h)
    return levels[:, :4].sum(axis=1).mean(), repulsion


# Repulsion strength from zero pressure at the chosen bond length.
step = 1e-3
plus, minus = bloch(2, 1 + step), bloch(2, 1 - step)
PHI = -(plus[0] - minus[0]) / (plus[1] - minus[1])


def bulk_energy(n, stretch=1.0):
    band, repulsion = bloch(n, stretch)
    return band + PHI * repulsion


def crystal(n):
    fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
    basis = np.vstack([fcc, fcc + 0.25])
    cells = np.array([[i, j, k] for i in range(n)
                      for j in range(n) for k in range(n)])
    return A * (cells[:, None] + basis[None]).reshape(-1, 3)


def wrap(d, n):
    return d - n * A * np.round(d / (n * A))


def vacancy(n, xy=0.0, z=0.0):
    """Remove the atom at the origin; scale neighbour coordinates."""
    pos = crystal(n)[1:]
    rel = wrap(pos, n)
    near = np.linalg.norm(rel, axis=1) < 1.1
    assert near.sum() == 4
    pos[near] = rel[near] * np.array([1 + xy, 1 + xy, 1 + z])
    return pos


def total(pos, n, pairs=None):
    """Total energy and levels; pairs = number of doubly filled levels."""
    count = len(pos)
    d = wrap(pos[None] - pos[:, None], n)
    r = np.linalg.norm(d, axis=2)
    np.fill_diagonal(r, 50.0)      # switches off self-interaction
    h = hop_blocks(d, r).transpose(0, 2, 1, 3).reshape(4*count, 4*count)
    h = h + np.diag(np.tile(ONSITE, count))
    levels = np.linalg.eigvalsh(h)
    pairs = 2 * count if pairs is None else pairs
    energy = 2 * levels[:pairs].sum() + PHI * decay(r, N_REP).sum() / 2
    return energy, levels


# Bulk: supercell against Bloch sum, and stability of the bond length.
e64, bulk_levels = total(crystal(2), 2)
mu = e64 / 64
assert abs(mu - bulk_energy(2)) < 1e-6
assert min(bulk_energy(2, 0.98), bulk_energy(2, 1.02)) > bulk_energy(2)
gap = bulk_levels[128] - bulk_levels[127]
assert gap > 0.01
e_coh = E_ATOM - mu
e_bond = e_coh / 2
assert e_coh > 0


# Independent-bond limit: each hybrid couples only to its bond partner.
V_HYB = (-V_SS + 2 * np.sqrt(3) * V_SP + 3 * V_PP) / 4


def independent_bonds(pos, n):
    r = np.linalg.norm(wrap(pos[None] - pos[:, None], n), axis=2)
    h = np.zeros((4 * len(pos), 4 * len(pos)))
    used = np.zeros(len(pos), int)
    bonds = np.argwhere(np.triu(r < 1.1, 1))
    for i, j in bonds:
        p, q = 4 * i + used[i], 4 * j + used[j]
        h[p, q] = h[q, p] = -V_HYB
        used[i] += 1
        used[j] += 1
    levels = np.linalg.eigvalsh(h)
    return 2 * levels[:2 * len(pos)].sum() + PHI * len(bonds)


full = independent_bonds(crystal(2), 2)
hole = independent_bonds(vacancy(2), 2)
simple_bond = 2 * V_HYB - PHI
simple_removal = hole - full       # isolated atom has zero energy here
simple_formation = hole - 63 * full / 64
assert abs(simple_removal - 4 * simple_bond) < 1e-8
assert abs(simple_formation - 2 * simple_bond) < 1e-8

# Ideal vacancy in the full model.
e_hole, ideal_levels = total(vacancy(2), 2)
removal = e_hole + E_ATOM - e64
ideal = e_hole - 63 * mu


def formation(xy, z):
    return total(vacancy(2, xy, z), 2)[0] - 63 * mu


# Symmetric relaxation of the four neighbours.
fit = minimize_scalar(lambda b: formation(b, b), bounds=(-0.25, 0.20),
                      method="bounded", options={"xatol": 1e-5})
breath, symmetric = fit.x, fit.fun
assert -0.24 < breath < 0.19 and symmetric < ideal

# Triplet: two electrons in three degenerate levels.
e_sym, sym_levels = total(vacancy(2, breath, breath), 2)
assert np.ptp(sym_levels[125:128]) < 1e-6
assert sym_levels[125] - sym_levels[124] > 1e-3
assert sym_levels[128] - sym_levels[127] > 1e-3


def initial_slopes(sign, pairs=126):
    """One-sided slopes of total energy and of twice the lowest t2 level."""
    def sample(q):
        energy, levels = total(
            vacancy(2, breath - q, breath + 2 * q), 2, pairs)
        return np.array([energy, 2 * levels[125]])
    q = 0.002
    start, one, two = sample(0), sample(sign * q), sample(sign * 2 * q)
    return (4 * (one - start) - (two - start)) / (2 * q)


pair_slope, level_slope = initial_slopes(+1)
flat_slope = initial_slopes(-1)[0]
empty_slope = initial_slopes(+1, 125)[0]
assert pair_slope < 0 and flat_slope < 0
assert abs(pair_slope / flat_slope - 2) < 0.04
assert abs(pair_slope / level_slope - 1) < 0.02
assert abs(empty_slope) < 0.02 * abs(pair_slope)

# Tetragonal relaxation, started on both sides of the symmetric point.
results = []
for s in (+1, -1):
    first = np.array([breath - 0.05 * s, breath + 0.08 * s])
    simplex = np.array([first, first + [-0.04 * s, 0],
                        first + [0, 0.04 * s]])
    results.append(minimize(
        lambda v: formation(*v), first, method="Nelder-Mead",
        options={"initial_simplex": simplex, "xatol": 1e-4,
                 "fatol": 1e-7, "maxfev": 120}))
best = min(results, key=lambda item: item.fun)
assert best.success
relaxed = best.fun
xy, z = best.x
corner = np.array([1 + xy, 1 + xy, 1 + z]) / np.sqrt(3)
paired = 2 * np.hypot(corner[0], corner[1])
unpaired = 2 * np.hypot(corner[0], corner[2])
assert paired < unpaired
assert relaxed < symmetric - 1e-5
assert relaxed < ideal < 4 * e_bond

# Larger cell, same neighbour displacements.
mu216 = total(crystal(3), 3)[0] / 216
ideal216 = total(vacancy(3), 3)[0] - 215 * mu216
relaxed216 = total(vacancy(3, xy, z), 3)[0] - 215 * mu216
bond216 = (E_ATOM - mu216) / 2
assert relaxed216 < ideal216 < 4 * bond216


def show(label, value, unit="Ry", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}")


print("MODEL INPUT")
show("bond length", BOND, "bohr", 2)
show("s orbital energy", E_S)
show("p orbital energy", E_P)
show("hopping ss sigma", V_SS)
show("hopping sp sigma", V_SP)
show("hopping pp sigma", V_PP)
show("hopping pp pi", V_PI)
show("hopping decay exponent", N_HOP, "(no unit)", 1)
show("repulsion decay exponent", N_REP, "(no unit)", 1)
show("decay cutoff radius / bond length", R_CUT, "(no unit)", 1)
show("fitted repulsion per bond", PHI)
print("BULK, 64-atom cell")
show("free model atom energy", E_ATOM)
show("bulk energy per atom mu", mu)
show("gap at sampled wave vectors", gap)
show("cohesive energy", e_coh)
show("bond energy E_b", e_bond)
show("cohesive energy, denser sampling", E_ATOM - bulk_energy(4))
print("INDEPENDENT-BOND LIMIT")
show("hybrid coupling", V_HYB)
show("bond energy", simple_bond)
show("removal to vacuum", simple_removal)
show("formation with reservoir", simple_formation)
print("VACANCY BUDGET, 64-atom cell, only four neighbours moved")
show("four bond energies", 4 * e_bond)
show("four bond energies", 4 * e_bond * RY_EV, "eV", 2)
show("ideal removal to vacuum", removal)
show("non-additivity delta", removal - 4 * e_bond)
show("ideal formation energy", ideal)
show("symmetric relaxation gain", ideal - symmetric)
show("symmetric formation energy", symmetric)
show("further Jahn-Teller gain", symmetric - relaxed)
show("partly relaxed formation energy", relaxed)
show("partly relaxed formation energy", relaxed * RY_EV, "eV", 2)
show("partly relaxed / four bond energies",
     relaxed / (4*e_bond), "(no unit)", 3)
print("JAHN-TELLER TEST, q = displacement / (bond length * sqrt(2))")
show("t2 level above highest level below it",
     sym_levels[125] - sym_levels[124])
show("energy slope, pairing side", pair_slope, "Ry per unit q")
show("energy slope, opposite side", flat_slope, "Ry per unit |q|")
show("slope ratio", pair_slope / flat_slope, "(no unit)", 3)
show("twice lowest t2 level slope", level_slope, "Ry per unit q")
show("energy slope with empty t2", empty_slope, "Ry per unit q", 6)
print("NEIGHBOUR GEOMETRY")
show("radial symmetric displacement", breath * BOND, "bohr", 3)
show("ideal neighbour separation", np.sqrt(8/3) * BOND, "bohr", 3)
show("two paired separations", paired * BOND, "bohr", 3)
show("four other separations", unpaired * BOND, "bohr", 3)
print("216-atom cell, same neighbour displacements")
show("four bond energies", 4 * bond216)
show("ideal formation energy", ideal216)
show("distorted formation energy", relaxed216)
print("all assertions hold")
```

Printed output:

```
MODEL INPUT
bond length: 4.40 bohr
s orbital energy: -0.4500 Ry
p orbital energy: 0.0000 Ry
hopping ss sigma: -0.1500 Ry
hopping sp sigma: 0.1400 Ry
hopping pp sigma: 0.2200 Ry
hopping pp pi: -0.0600 Ry
hopping decay exponent: 2.0 (no unit)
repulsion decay exponent: 4.5 (no unit)
decay cutoff radius / bond length: 1.6 (no unit)
fitted repulsion per bond: 0.2516 Ry
BULK, 64-atom cell
free model atom energy: -0.9000 Ry
bulk energy per atom mu: -1.3491 Ry
gap at sampled wave vectors: 0.1608 Ry
cohesive energy: 0.4491 Ry
bond energy E_b: 0.2245 Ry
cohesive energy, denser sampling: 0.4502 Ry
INDEPENDENT-BOND LIMIT
hybrid coupling: 0.3237 Ry
bond energy: 0.3959 Ry
removal to vacuum: 1.5836 Ry
formation with reservoir: 0.7918 Ry
VACANCY BUDGET, 64-atom cell, only four neighbours moved
four bond energies: 0.8981 Ry
four bond energies: 12.22 eV
ideal removal to vacuum: 0.9292 Ry
non-additivity delta: 0.0311 Ry
ideal formation energy: 0.4801 Ry
symmetric relaxation gain: 0.0036 Ry
symmetric formation energy: 0.4765 Ry
further Jahn-Teller gain: 0.0060 Ry
partly relaxed formation energy: 0.4705 Ry
partly relaxed formation energy: 6.40 eV
partly relaxed / four bond energies: 0.524 (no unit)
JAHN-TELLER TEST, q = displacement / (bond length * sqrt(2))
t2 level above highest level below it: 0.0640 Ry
energy slope, pairing side: -0.6428 Ry per unit q
energy slope, opposite side: -0.3219 Ry per unit |q|
slope ratio: 1.997 (no unit)
twice lowest t2 level slope: -0.6432 Ry per unit q
energy slope with empty t2: 0.000389 Ry per unit q
NEIGHBOUR GEOMETRY
radial symmetric displacement: -0.153 bohr
ideal neighbour separation: 7.185 bohr
two paired separations: 6.631 bohr
four other separations: 6.851 bohr
216-atom cell, same neighbour displacements
four bond energies: 0.9004 Ry
ideal formation energy: 0.5016 Ry
distorted formation energy: 0.4920 Ry
all assertions hold
```
